# Chen's derivative rule and the corrugation enhancement of a d_z² tip: test program

```python
# Chen's derivative rule and the corrugation enhancement of pz and dz2 tips.
# Tip tail chi = k_l(kap*r) P_l(r/|r|) about the tip centre, k_0(u)=exp(-u)/u, P_l harmonic.
# Sample psi obeys lap psi = kap^2 psi above a plane a distance d below the tip centre.
# Claim: M = <chi|U_tip|psi> = (h2m/2) int (chi dz psi - psi dz chi) dx dy
#          = -(2 pi h2m/kap) P_l(grad/kap) psi(centre), h2m = hbar^2/m, dz2: dz^2/kap^2 - 1/3.
# Enhancement over an s tip (q = G/2): Ep = 1+q^2/kap^2, Ed = (1+3q^2/(2kap^2))^2 as z -> inf,
# E(z) = E[1 + c/(kap z) + O(1/z^2)] for a square lattice of independent s orbitals k_0. Units: eV, angstrom.
import numpy as np, sympy as sp
from scipy.constants import hbar, m_e, e
from scipy.special import spherical_kn, spherical_jn, exp1
from scipy.optimize import brentq, minimize

h2m = hbar**2/m_e/e*1e20
phi, a, Rw = 4.0, 2.5, 1.5
kap = float(np.sqrt(2*phi/h2m))
G = 2*np.pi/a; q0 = G/2
alpha = lambda qx, qy=0.0: np.sqrt(kap**2 + qx**2 + qy**2)
pref = 2*np.pi*h2m/kap
kl = lambda l, u, der=False: 2/np.pi*spherical_kn(l, u, derivative=der)
X, Y, Z = sp.symbols('X Y Z', real=True)
D = sp.diff
orb = {
 's': (0, lambda x, y, z: 1 + 0*x, lambda f: f),
 'px': (1, lambda x, y, z: x, lambda f: D(f, X)/kap),
 'py': (1, lambda x, y, z: y, lambda f: D(f, Y)/kap),
 'pz': (1, lambda x, y, z: z, lambda f: D(f, Z)/kap),
 'dxy': (2, lambda x, y, z: x*y, lambda f: D(f, X, Y)/kap**2),
 'dxz': (2, lambda x, y, z: x*z, lambda f: D(f, X, Z)/kap**2),
 'dyz': (2, lambda x, y, z: y*z, lambda f: D(f, Y, Z)/kap**2),
 'dx2y2': (2, lambda x, y, z: x*x - y*y, lambda f: (D(f, X, 2) - D(f, Y, 2))/kap**2),
 'dz2': (2, lambda x, y, z: z*z - 1/3, lambda f: D(f, Z, 2)/kap**2 - f/3),
 'fz3': (3, lambda x, y, z: z**3 - 0.6*z, lambda f: D(f, Z, 3)/kap**3 - 0.6*D(f, Z)/kap)}
origin = {X: 0, Y: 0, Z: 0}

# tip orbitals as source-point derivatives of k_0
fp = (0.7, -1.1, -1.9); rf = float(np.linalg.norm(fp))
Rs = sp.sqrt((fp[0]-X)**2 + (fp[1]-Y)**2 + (fp[2]-Z)**2)
for l, P, op in orb.values():
    lhs = float(op(sp.exp(-kap*Rs)/(kap*Rs)).subs(origin))
    assert abs(lhs - kl(l, kap*rf)*P(*(np.array(fp)/rf))) < 1e-11

# surface integral by quadrature, tip centre at the origin
hg = 0.3; ax = hg*np.arange(-100, 101); gx, gy = np.meshgrid(ax, ax, indexing='ij')
cache = {}
def chi_plane(name, z, kt):
    l, P, _ = orb[name]; r = np.sqrt(gx**2 + gy**2 + z*z)
    if (l, z, kt) not in cache: cache[(l, z, kt)] = kl(l, kt*r)
    return cache[(l, z, kt)]*P(gx/r, gy/r, z/r)
def psi(waves, x, y, z, dz=False):
    return sum(c*(-alpha(qx, qy) if dz else 1)*np.exp(1j*(qx*x + qy*y) - alpha(qx, qy)*z)
               for c, qx, qy in waves)
def M_surf(name, waves, d=2.5, kt=kap):
    s = 2e-3; c = lambda j: chi_plane(name, -d + j*s, kt)
    dchi = (c(-2) - 8*c(-1) + 8*c(1) - c(2))/(12*s)
    return 0.5*h2m*hg**2*np.sum(c(0)*psi(waves, gx, gy, -d, True) - psi(waves, gx, gy, -d)*dchi)

# volume integral <chi|U|psi> for a spherical well whose l state is bound at -phi
def well(l):
    mis = lambda x: x*spherical_jn(l, x, derivative=True)*kl(l, kap*Rw) \
        - kap*Rw*kl(l, kap*Rw, True)*spherical_jn(l, x)
    xs = np.linspace(0.2, 8, 400); i = int(np.argmax(mis(xs) < 0))
    x = brentq(mis, xs[i-1], xs[i], xtol=1e-14)
    return x/Rw, kl(l, kap*Rw)/spherical_jn(l, x), 0.5*h2m*((x/Rw)**2 + kap**2)
gl, gw = np.polynomial.legendre.leggauss(30)
r3, c3, p3 = np.meshgrid(Rw*(gl+1)/2, gl, 2*np.pi*np.arange(32)/32, indexing='ij')
w3 = (gw*Rw/2)[:, None, None]*gw[None, :, None]*2*np.pi/32*r3**2
nx, ny = np.sqrt(1-c3**2)*np.cos(p3), np.sqrt(1-c3**2)*np.sin(p3)
def M_vol(name, waves):
    l, P, _ = orb[name]; K, A, V0 = well(l)
    return -V0*np.sum(w3*A*spherical_jn(l, K*r3)*P(nx, ny, c3)*psi(waves, r3*nx, r3*ny, r3*c3))

waves = [(1.0, 0.0, 0.0), (0.6+0.3j, 1.1, -0.4), (-0.4+0.5j, -0.5, 0.9)]
psym = sum((c.real + sp.I*c.imag)*sp.exp(sp.I*(qx*X + qy*Y) - float(alpha(qx, qy))*Z)
           for c, qx, qy in waves)
worst = 0.0; three = {}
for name, (l, P, op) in orb.items():
    rule = -pref*complex(op(psym).subs(origin))
    three[name] = (M_vol(name, waves), M_surf(name, waves), rule)
    worst = max(worst, abs(three[name][0]-rule)/pref, abs(three[name][1]-rule)/pref)
    assert abs(rule) > 0.05*pref
assert worst < 1e-8
assert abs(M_surf('dz2', waves, 2.0) - three['dz2'][1]) < 1e-8*pref
naive = -pref*complex((D(psym, Z, 2)/kap**2).subs(origin))
naive_err = abs(naive - three['dz2'][1])/abs(three['dz2'][1]); assert naive_err > 0.1
gam = [(1.0, 0.0, 0.0)]; kt = 1.1*kap
drift = (M_surf('dz2', gam, 2.5, kt)/M_surf('dz2', gam, 2.0, kt)).real
assert abs(drift - np.exp((kap-kt)*0.5)) < 1e-8

# slowest decay of the G component, and the two corrugation mechanisms
opt = minimize(lambda k: alpha(k[0], k[1]) + alpha(k[0]+G, k[1]), [0.3, 0.4], tol=1e-12)
assert abs(opt.x[0] + q0) < 1e-4 and abs(opt.x[1]) < 1e-4 and opt.fun < kap + alpha(G)
Einf = {'pz': 1 + q0**2/kap**2, 'dz2': (1 + 1.5*q0**2/kap**2)**2}
stand = [(0.5, q0, 0.0), (0.5, -q0, 0.0)]
rel = lambda n: abs(M_surf(n, stand))**2/abs(M_surf(n, gam))**2
Equad = {n: rel(n)/rel('s') for n in Einf}
for n in Einf: assert abs(Equad[n]/Einf[n] - 1) < 1e-7
def modul(n, eps=1e-4):
    I = [abs(M_surf(n, gam + [(s*eps/2, G, 0.0), (s*eps/2, -G, 0.0)]))**2 for s in (1, -1)]
    return (I[0]-I[1])/(I[0]+I[1])
Ecross = 1 + 1.5*G**2/kap**2; Ecross_q = modul('dz2')/modul('s')
assert abs(Ecross_q/Ecross - 1) < 1e-5

# independent s orbitals on a square lattice: real-space sum against q-space integral
Ro = sp.sqrt(X**2 + Y**2 + Z**2); tips = ('s', 'pz', 'dz2')
amp = {n: sp.lambdify((X, Y, Z), orb[n][2](sp.exp(-kap*Ro)/(kap*Ro)), 'numpy') for n in tips}
lx, ly = [v.ravel() for v in np.meshgrid(a*np.arange(-14, 15), a*np.arange(-14, 15))]
cur = lambda n, x, y, z: np.sum(amp[n](np.asarray(x)[..., None]-lx, np.asarray(y)[..., None]-ly, z)**2, -1)
fac = {'s': lambda al: 1 + 0*al, 'pz': lambda al: -al/kap, 'dz2': lambda al: al**2/kap**2 - 1/3}
def IG(n, g, z, slope=False):  # Fourier component times exp(2 alpha(g/2) z)
    a0 = alpha(g/2)
    L = brentq(lambda p: alpha(p+g/2) + alpha(p-g/2) - 2*a0 - 40/z, 0, 50)
    p = np.linspace(-L, L, 301); px, py = np.meshgrid(p, p)
    a1, a2 = alpha(px+g/2, py), alpha(px-g/2, py)
    w = fac[n](a1)*fac[n](a2)*np.exp(-(a1+a2-2*a0)*z)/(a1*a2)*((a1+a2) if slope else 1)
    return np.sum(w)*(p[1]-p[0])**2/(a*kap)**2
full = lambda n, g, z, s=False: IG(n, g, z, s)*np.exp(-2*alpha(g/2)*z)
Elin = lambda n, z: IG(n, G, z)/IG(n, 0, z, True)*IG('s', 0, z, True)/IG('s', G, z)
m = a*np.arange(12)/12; mx, my = np.meshgrid(m, m, indexing='ij'); res = {}
for z in (4.0, 5.0, 6.0):
    u = 2*kap*z
    closed = {'s': exp1(u), 'dz2': np.exp(-u)*(1/u+3/u**2+6/u**3+6/u**4)
              - 2/3*np.exp(-u)*(1/u+1/u**2) + exp1(u)/9}
    for n in tips:
        c = np.fft.fft2(cur(n, mx, my, z)).real/144
        for num, g in ((c[0, 0], 0), (c[1, 0], G), (c[1, 1], G*np.sqrt(2))):
            assert abs(num/full(n, g, z) - 1) < 1e-6
        if n in closed: assert abs(c[0, 0]/(2*np.pi/(a*kap)**2*closed[n]) - 1) < 1e-9
        h = [brentq(lambda zz: np.log(cur(n, x, x, zz)/c[0, 0]), z-1, z+1, xtol=1e-13) for x in (0.0, a/2)]
        lin = 8*full(n, G, z)/full(n, 0, z, True)
        eps, eta = 4*c[1, 0]/c[0, 0], 4*c[1, 1]/c[0, 0]
        assert abs((h[0]-h[1])/lin - 1) < 3*(eps**2 + eta)  # neglected nonlinear orders
        res[n, z] = (h[0]-h[1], lin, eps, c[0, 0], full(n, 0, z, True)/c[0, 0])
t = alpha(q0)/kap; f = t*t - 1/3
cc = {'pz': (3/t - t)/2 - 1, 'dz2': (t**3+t)/f - 2*(t*t-1)*t**3/f**2 - 3}; cq = {}
for n in cc:
    y = [kap*z*(Elin(n, z)/Einf[n] - 1) for z in (400.0, 800.0)]
    cq[n] = 2*y[1] - y[0]
    assert abs(cq[n] - cc[n]) < 1e-3

print(f"barrier = {phi:.1f} eV, a = {a:.1f} A, well radius = {Rw:.1f} A")
print(f"hbar^2/m = {h2m:.4f} eV A^2, kappa = {kap:.4f} 1/A, 2 pi hbar^2/(m kappa) = {pref:.3f} eV A^3")
print(f"G = {G:.4f} 1/A, q = G/2 = {q0:.4f} 1/A, q^2/kappa^2 = {q0**2/kap**2:.4f}")
print(f"alpha(G/2) = {alpha(q0):.4f} 1/A, alpha(G) = {alpha(G):.4f} 1/A, t = {t:.4f}, f_d = {f:.4f}")
print(f"2 alpha(G/2) = {2*alpha(q0):.4f} 1/A, kappa + alpha(G) = {kap+alpha(G):.4f} 1/A")
for c, qx, qy in waves: print(f"test wave: c = {complex(c):.1f}, q = ({qx:.1f}, {qy:.1f}) 1/A")
print("well depth l=0,1,2,3: " + ", ".join(f"{well(l)[2]:.2f}" for l in range(4)) + " eV")
for n in tips:
    for lab, v in zip(('volume', 'surface d=2.5 A', 'rule'), three[n]):
        print(f"M {n} {lab} = {v:.5f} eV A^3")
print(f"largest deviation, 10 orbitals = {worst:.0e} of the prefactor")
print(f"dz2 error if -1/3 is dropped = {100*naive_err:.1f} %")
print(f"kappa_tip = 1.1 kappa: M(d=2.5 A)/M(d=2.0 A) = {drift:.5f}")
for n in Einf: print(f"E_inf {n}: formula {Einf[n]:.4f}, surface quadrature {Equad[n]:.4f}")
print(f"Gamma-G interference, dz2: formula {Ecross:.4f}, quadrature {Ecross_q:.4f}")
for n in cc: print(f"c {n}: formula {cc[n]:.4f}, extrapolated {cq[n]:.4f}")
for z in (4.0, 5.0, 6.0):
    print(f"z = {z:.0f} A: kappa z = {kap*z:.3f}, 9/4 I0(dz2)/I0(s) = {2.25*res['dz2', z][3]/res['s', z][3]:.4f}")
    for n in tips:
        r = res[n, z]
        print(f"  {n}: dz = {r[0]:.5f} A (linear {r[1]:.5f} A), eps = {r[2]:.4f}, -dlnI0/dz = {r[4]:.4f} 1/A")
    print(f"  E contour: pz {res['pz', z][0]/res['s', z][0]:.3f}, dz2 {res['dz2', z][0]/res['s', z][0]:.3f}"
          f"; linear: pz {Elin('pz', z):.3f}, dz2 {Elin('dz2', z):.3f}")
for z in (10.0, 20.0, 50.0):
    print(f"z = {z:.0f} A: E linear pz {Elin('pz', z):.3f}, dz2 {Elin('dz2', z):.3f}, "
          f"dz2 to order 1/z {Einf['dz2']*(1+cc['dz2']/(kap*z)):.3f}")
print("no test failed")
```

It prints:

```
barrier = 4.0 eV, a = 2.5 A, well radius = 1.5 A
hbar^2/m = 7.6200 eV A^2, kappa = 1.0246 1/A, 2 pi hbar^2/(m kappa) = 46.727 eV A^3
G = 2.5133 1/A, q = G/2 = 1.2566 1/A, q^2/kappa^2 = 1.5041
alpha(G/2) = 1.6214 1/A, alpha(G) = 2.7141 1/A, t = 1.5824, f_d = 2.1708
2 alpha(G/2) = 3.2428 1/A, kappa + alpha(G) = 3.7387 1/A
test wave: c = 1.0+0.0j, q = (0.0, 0.0) 1/A
test wave: c = 0.6+0.3j, q = (1.1, -0.4) 1/A
test wave: c = -0.4+0.5j, q = (-0.5, 0.9) 1/A
well depth l=0,1,2,3: 12.08, 23.46, 40.08, 61.62 eV
M s volume = -56.07193-37.38129j eV A^3
M s surface d=2.5 A = -56.07193-37.38129j eV A^3
M s rule = -56.07193-37.38129j eV A^3
M pz volume = 62.79448+54.40232j eV A^3
M pz surface d=2.5 A = 62.79448+54.40232j eV A^3
M pz rule = 62.79448+54.40232j eV A^3
M dz2 volume = -55.09503-66.80184j eV A^3
M dz2 surface d=2.5 A = -55.09503-66.80184j eV A^3
M dz2 rule = -55.09503-66.80184j eV A^3
largest deviation, 10 orbitals = 3e-12 of the prefactor
dz2 error if -1/3 is dropped = 25.9 %
kappa_tip = 1.1 kappa: M(d=2.5 A)/M(d=2.0 A) = 0.95006
E_inf pz: formula 2.5041, surface quadrature 2.5041
E_inf dz2: formula 10.6027, surface quadrature 10.6027
Gamma-G interference, dz2: formula 10.0247, quadrature 10.0247
c pz: formula -0.8433, extrapolated -0.8433
c dz2: formula -2.9753, extrapolated -2.9751
z = 4 A: kappa z = 4.099, 9/4 I0(dz2)/I0(s) = 2.0449
  s: dz = 0.02844 A (linear 0.02846 A), eps = 0.0324, -dlnI0/dz = 2.2763 1/A
  pz: dz = 0.06031 A (linear 0.06035 A), eps = 0.0702, -dlnI0/dz = 2.3264 1/A
  dz2: dz = 0.16200 A (linear 0.15968 A), eps = 0.1955, -dlnI0/dz = 2.4480 1/A
  E contour: pz 2.121, dz2 5.696; linear: pz 2.120, dz2 5.610
z = 5 A: kappa z = 5.123, 9/4 I0(dz2)/I0(s) = 1.7799
  s: dz = 0.00884 A (linear 0.00884 A), eps = 0.0099, -dlnI0/dz = 2.2339 1/A
  pz: dz = 0.01930 A (linear 0.01931 A), eps = 0.0219, -dlnI0/dz = 2.2671 1/A
  dz2: dz = 0.05585 A (linear 0.05581 A), eps = 0.0655, -dlnI0/dz = 2.3460 1/A
  E contour: pz 2.184, dz2 6.319; linear: pz 2.184, dz2 6.313
z = 6 A: kappa z = 6.148, 9/4 I0(dz2)/I0(s) = 1.6202
  s: dz = 0.00273 A (linear 0.00273 A), eps = 0.0030, -dlnI0/dz = 2.2049 1/A
  pz: dz = 0.00608 A (linear 0.00608 A), eps = 0.0068, -dlnI0/dz = 2.2285 1/A
  dz2: dz = 0.01866 A (linear 0.01866 A), eps = 0.0213, -dlnI0/dz = 2.2837 1/A
  E contour: pz 2.229, dz2 6.845; linear: pz 2.229, dz2 6.845
z = 10 A: E linear pz 2.327, dz2 8.092, dz2 to order 1/z 7.524
z = 20 A: E linear pz 2.410, dz2 9.226, dz2 to order 1/z 9.063
z = 50 A: E linear pz 2.464, dz2 10.016, dz2 to order 1/z 9.987
no test failed
```
